# Water activity of phosphoric acid boiling at 160 °C

## Problem

Hot phosphoric acid is used to remove silicon nitride while leaving silicon dioxide largely in place. Water takes part in the attack on the nitride, so the state of the water in the bath matters, and its thermodynamic measure is the water activity \(a_w\).

A bath of phosphoric acid boils at 160 °C under a total pressure of one atmosphere. Find its water activity from the saturation pressure of pure water, neglecting acid in the vapour.

The activity is referred to pure liquid water at the temperature and pressure of the bath. Boiling is taken as equilibrium between the liquid and its vapour at a flat surface, with no air in the vapour. All quantities are in SI units, with \(T=433.15\ \mathrm{K}\) and \(p=101325\ \mathrm{Pa}\).

## A tempting solution

The acid is not volatile, so the vapour is pure steam. A liquid boils when its vapour pressure equals the external pressure, so the water in the acid has a vapour pressure of 101325 Pa. Pure water also boils at one atmosphere, where its saturation pressure is 101325 Pa. The activity is the vapour pressure of water over the solution divided by that of pure water:

\[
a_w=\frac{101325\ \mathrm{Pa}}{101325\ \mathrm{Pa}}=1 .
\]

## Where it fails

The numerator is right. The denominator is the saturation pressure of pure water at about 373.12 K, its normal boiling point, whereas the acid is at 433.15 K. An activity compares the solution with pure water at the same temperature.

The result also contradicts itself. If the water in the acid had unit activity at 433.15 K, it would have the same chemical potential as pure liquid water at that temperature and pressure. Its equilibrium vapour pressure would then be close to the saturation pressure at 433.15 K, which is found below to be about six atmospheres. The acid could not be at equilibrium with steam at one atmosphere. On heating at one atmosphere, it would have boiled before reaching 160 °C.

A value near one does have a meaning under another convention. If the standard state is ideal steam at one atmosphere and 433.15 K, the activity of the water is close to one. That number must then be combined with the standard chemical potential of steam. It may not be used with data for liquid water, which is the reference asked for here.

## The right solution

### From the definition to an integral

Let \(\mu_w\) be the chemical potential of water in the acid, \(\mu_L\) that of pure liquid water and \(\mu_V\) that of pure steam. The definition of the activity is

\[
RT\ln a_w=\mu_w-\mu_L(T,p).
\]

At the boiling point the water in the acid is in equilibrium with the vapour. Because the vapour is pure steam at the full pressure \(p\),

\[
\mu_w=\mu_V(T,p),
\qquad\text{so}\qquad
RT\ln a_w=\mu_V(T,p)-\mu_L(T,p).
\]

The composition of the acid has dropped out. Nothing has been assumed about how water and acid interact in the liquid, and \(a_w\) is not the mole fraction of water.

The saturation pressure \(p_s(T)\) enters because it is the pressure at which pure liquid and steam coexist:

\[
\mu_V(T,p_s)=\mu_L(T,p_s).
\]

Subtracting this common value from both terms gives

\[
RT\ln a_w=
\left[\mu_V(T,p)-\mu_V(T,p_s)\right]
-\left[\mu_L(T,p)-\mu_L(T,p_s)\right].
\]

For a pure substance at fixed temperature, \(d\mu=v\,dp\), where \(v\) is the molar volume. Since \(p<p_s\), each bracket is minus an integral taken upward from \(p\) to \(p_s\). Therefore

\[
RT\ln a_w=
-\int_p^{p_s}v_V\,dp'
+\int_p^{p_s}v_L\,dp'.
\]

At 433.15 K and one atmosphere the stable form of pure water is steam, so the reference liquid is superheated. Its chemical potential is defined by continuing the liquid branch from \(p_s\) down to \(p\), which is what the second integral does.

### The simple ratio

The molar volume of steam is much larger than that of the liquid. To leading order the liquid integral is dropped and the steam is taken as an ideal gas, \(v_V=RT/p'\):

\[
RT\ln a_w\simeq-RT\int_p^{p_s}\frac{dp'}{p'}
=-RT\ln\frac{p_s}{p}
=RT\ln\frac{p}{p_s}.
\]

Dividing by \(RT\) and taking the exponential gives

\[
a_w\simeq\frac{p}{p_s(T)} .
\]

This is the ratio attempted above, with the denominator now at the temperature of the acid.

### Saturation pressure at 160 °C

The saturation pressure is a property of pure water and is taken here from a published correlation. With \(\tau=1-T/T_c\),

\[
\ln\frac{p_s}{p_c}=\frac{T_c}{T}
\left(a_1\tau+a_2\tau^{1.5}+a_3\tau^3+a_4\tau^{3.5}+a_5\tau^4+a_6\tau^{7.5}\right).
\]

The critical constants are \(T_c=647.096\ \mathrm{K}\) and \(p_c=22064000\ \mathrm{Pa}\). The coefficients are

\[
\begin{aligned}
a_1&=-7.85951783, & a_2&=1.84408259,\\
a_3&=-11.7866497, & a_4&=22.6807411,\\
a_5&=-15.9618719, & a_6&=1.80122502.
\end{aligned}
\]

For the bath,

\[
\tau=1-\frac{433.15}{647.096}=0.330625,
\qquad
\frac{T_c}{T}=1.493931 .
\]

The six terms, in order, add up to

\[
\begin{aligned}
&-2.598552+0.350577-0.425987\\
&\quad+0.471337-0.190733+0.000447=-2.392911 .
\end{aligned}
\]

Multiplication by \(T_c/T\) gives \(\ln(p_s/p_c)=-3.57484\), and hence

\[
p_s=(22064000\ \mathrm{Pa})\,e^{-3.57484}
\simeq 618230\ \mathrm{Pa}.
\]

A second published equation, of different algebraic form, gives 618139 Pa. The two differ by about 0.015 % of the pressure. They rest on related data, so their agreement checks the coefficients and the arithmetic, and is not a separate measurement.

The simple estimate is

\[
a_w\simeq\frac{101325}{618230}=0.164 .
\]

### Correction for real steam and for the liquid

The first ratio treated steam as ideal up to about six atmospheres. To improve on it, write the equation of state of steam as a virial series in the density,

\[
\frac{p'v_V}{RT}=1+\frac{B}{v_V}+\cdots ,
\]

where \(B(T)\) is the second virial coefficient. Multiplying by \(RT/p'\) gives

\[
v_V=\frac{RT}{p'}+\frac{RT}{p'}\frac{B}{v_V}+\cdots .
\]

In the second term, which is already small, \(v_V\) may be replaced by its ideal value \(RT/p'\). The factors cancel, and to first order

\[
v_V=\frac{RT}{p'}+B .
\]

The liquid is nearly incompressible over this pressure range, so \(v_L\) is taken as constant. The two integrals become

\[
\int_p^{p_s}v_V\,dp'=RT\ln\frac{p_s}{p}+B(p_s-p),
\qquad
\int_p^{p_s}v_L\,dp'=v_L(p_s-p).
\]

Inserting them, with the minus sign in front of the steam integral, and dividing by \(RT\) gives

\[
\ln a_w=\ln\frac{p}{p_s}
+\frac{(v_L-B)(p_s-p)}{RT}.
\]

At 433.15 K the property correlations give \(B=-2.685\times10^{-4}\ \mathrm{m^3/mol}\) and \(v_L=1.985\times10^{-5}\ \mathrm{m^3/mol}\). The negative \(B\) means that attraction between the molecules makes steam denser than an ideal gas at the same pressure. Its chemical potential then rises less between \(p\) and \(p_s\). Steam at one atmosphere therefore lies less far below saturation than the ideal-gas law suggests, and the activity is higher.

With \(R=8.314463\ \mathrm{J/(mol\,K)}\), \(RT=3601.4\ \mathrm{J/mol}\). The pressure difference is \(p_s-p=516905\ \mathrm{Pa}\). The steam contribution is

\[
-\frac{B(p_s-p)}{RT}
=\frac{(2.685\times10^{-4})(516905)}{3601.4}
=0.0385,
\]

and the liquid contribution is

\[
\frac{v_L(p_s-p)}{RT}
=\frac{(1.985\times10^{-5})(516905)}{3601.4}
=0.0028 .
\]

Their sum, formed before rounding, is 0.0414. Then

\[
\ln a_w=-1.8085+0.0414=-1.7671,
\qquad
a_w=0.171 .
\]

**The water activity of the boiling acid is about 0.17.** The simple ratio, 0.164, is adequate for many estimates. The correction raises it by 4.2 % of its value.

## How good is the first-order correction?

The next term in the steam volume can be found explicitly. Keep the third virial coefficient \(C\):

\[
\frac{p'v_V}{RT}=1+\frac{B}{v_V}+\frac{C}{v_V^2}.
\]

From \(v_V\simeq RT/p'+B\), the inverse volume to second order in pressure is

\[
\frac1{v_V}\simeq\frac{p'}{RT}\left(1-\frac{Bp'}{RT}\right).
\]

Substituting this in the \(B\) term, and the leading value \(p'/RT\) in the \(C\) term, gives

\[
v_V\simeq\frac{RT}{p'}+B+\frac{(C-B^2)p'}{RT}.
\]

Integrating the last term from \(p\) to \(p_s\), and restoring the minus sign and the factor \(1/RT\), adds to \(\ln a_w\) the amount

\[
\Delta=\frac{(B^2-C)(p_s^2-p^2)}{2(RT)^2}.
\]

The density of saturated steam gives an estimate of \(C\). It is a rough one, because it comes from a small difference and is sensitive to small errors in \(B\): a change of 1 % in \(B\) moves \(C\) by about a fifth. At 160 °C it gives a compressibility factor \(Z=p_sv_V/RT=0.9488\), whereas \(1+B/v_V\) at the same volume gives 0.9514. The difference, \(-0.0026\), is assigned to \(C/v_V^2\). The saturated molar volume is

\[
v_V=\frac{ZRT}{p_s}
=\frac{0.9488\times3601.4}{618230}
=5.53\times10^{-3}\ \mathrm{m^3/mol},
\]

so \(C\simeq-0.0026\,v_V^2\simeq-7.9\times10^{-8}\ \mathrm{m^6/mol^2}\). Since \(B^2=7.2\times10^{-8}\ \mathrm{m^6/mol^2}\), we have \(B^2-C\simeq1.51\times10^{-7}\ \mathrm{m^6/mol^2}\). With \(p_s^2-p^2=3.72\times10^{11}\ \mathrm{Pa^2}\),

\[
\Delta\simeq
\frac{(1.51\times10^{-7})(3.72\times10^{11})}{2(3601.4)^2}
\simeq0.0022 .
\]

The activity should therefore rise by a further 0.2 %. Numerical integration of \(v\,dp\), with the steam volume solved from the three-term virial equation, gives 0.1712 in place of 0.1708, a rise of 0.24 %. The second-order term accounts for most of it. The two routes were also tested at 159 and 161 °C and agree within 0.5 % at all three temperatures. The third digit of 0.171 is thus secure against the treatment of the steam, provided that the stated boiling conditions hold.

## Limiting cases

**Pure water.** If the liquid boils at the temperature where \(p_s(T)=p\), the logarithm and the correction both vanish, and \(a_w=1\). This is the case that the tempting solution described: it is correct for pure water at 373.12 K and for no liquid that boils at 160 °C under the same pressure.

**Boiling at very low pressure.** Suppose that a more concentrated acid boils at the same 433.15 K under a much lower pressure, and that acid in the vapour is still negligible. For a real acid this second condition limits how far the pressure can be lowered. As \(p\to0\), the simple ratio tends to zero in proportion to \(p\). One might expect the correction to disappear too, since the vapour over the acid becomes ideal. Instead, the first-order formula tends to

\[
a_w\simeq\frac{p}{p_s}
\exp\!\left[\frac{(v_L-B)p_s}{RT}\right].
\]

The exponent is

\[
\frac{(2.685\times10^{-4}+0.1985\times10^{-4})(618230)}{3601.4}
\simeq0.0495 ,
\]

so the activity is still about 5 % above the simple ratio. The main reason lies in the reference: pure water is tied to steam at \(p_s\), and that steam remains non-ideal whatever the pressure over the acid.

## Reading the number

### Sensitivity to the boiling temperature

At fixed pressure, the simple ratio gives

\[
\frac{d\ln a_w}{dT}=-\frac{d\ln p_s}{dT}.
\]

The Clapeyron equation is \(dp_s/dT=\Delta h/(T\Delta v)\), where \(\Delta h\) is the molar enthalpy of vaporization of water and \(\Delta v=v_V-v_L\). With ideal steam and negligible liquid volume, \(\Delta v\simeq RT/p_s\), so

\[
\frac{d\ln a_w}{dT}\simeq-\frac{\Delta h}{RT^2}.
\]

Since \(\Delta h>0\), a higher boiling point at the same pressure means a lower water activity. The corrected formula gives 0.175 at 159 °C and 0.167 at 161 °C, a fall of about 2.5 % per kelvin. An error of two kelvin in the boiling point thus matters slightly more than the whole correction for real steam and liquid volume.

This slope compares different acids, each boiling at its own temperature under one atmosphere. It does not say how the activity changes when an acid of fixed composition is heated or cooled.

### What it means for the nitride

Consider the overall hydrolysis of silicon nitride to silica and ammonia:

\[
\mathrm{Si_3N_4+6\,H_2O\rightarrow3\,SiO_2+4\,NH_3}.
\]

Six molecules of water are consumed, so the Gibbs energy of reaction contains the term \(-6RT\ln a_w\). Relative to pure liquid water at the same temperature and pressure, this term is

\[
-6(3601.4\ \mathrm{J/mol})(-1.7671)
\simeq3.8\times10^4\ \mathrm{J/mol}
=38\ \mathrm{kJ/mol}.
\]

It is positive: the low water activity makes this reaction less favourable than it would be in pure water, with the other activities unchanged. The term is small beside the standard Gibbs energy of the reaction, which is negative by several hundred kJ/mol, so the hydrolysis remains strongly favoured. Its size also depends on the products chosen: in the bath the nitrogen ends as ammonium and the silicon dissolves as silicic acid, and a reaction written to \(\mathrm{Si(OH)_4}\) consumes twelve molecules of water and doubles the term. The tempting value \(a_w=1\) would remove the term altogether. The etch rate and the selectivity over oxide do not follow from this number, because they also depend on the reaction mechanism, the acidity and the dissolved silica.

## When the result does not apply

**Acid in the vapour.** If a mole fraction \(y\) of the vapour is acid, the partial pressure of water is \((1-y)p\). For an ideal vapour the activity becomes \((1-y)p/p_s\). Neglecting the acid therefore overstates the activity by \(y/(1-y)\) of its true value, or about 1 % if \(y=0.01\).

**A bath that is hot but not boiling.** Air can then make up part of the pressure above the liquid. If the equilibrium vapour pressure of the acid is below one atmosphere, the partial pressure of water is below \(p\), and \(p/p_s\) overestimates the activity in the ideal-vapour approximation. A bath held at 160 °C that loses water until boiling stops has moved into this regime. Its temperature no longer determines its water activity, and the vapour pressure or the composition must be known as well.

**Superheat and depth.** A liquid may exceed its equilibrium boiling temperature before bubbles form, and bubbles below the surface feel the added weight of the liquid. For an acid of density near \(1600\ \mathrm{kg/m^3}\), each 10 cm of depth adds about 1.5 % to the pressure, so 30 cm matters about as much as the whole correction for real steam and liquid volume. The temperature and pressure in the formula must belong to the same equilibrium between liquid and vapour. A reading taken in superheated liquid, combined with the pressure at the surface, gives too low an activity for the acid at its true boiling point.

The intermediate values are collected in the numerical output.

## Table of computed values

```
Boiling temperature of acid: 433.15 K
Total pressure p: 101325 Pa
Gas constant R: 8.314463 J/(mol K)
Critical temperature of water: 647.096 K
Critical pressure of water: 22064000 Pa
tau = 1 - T/T_c: 0.330625
Term 1: coefficient -7.85951783, power 1.0, value -2.598552
Term 2: coefficient 1.84408259, power 1.5, value 0.350577
Term 3: coefficient -11.78664970, power 3.0, value -0.425987
Term 4: coefficient 22.68074110, power 3.5, value 0.471337
Term 5: coefficient -15.96187190, power 4.0, value -0.190733
Term 6: coefficient 1.80122502, power 7.5, value 0.000447
Sum of terms: -2.392911
T_c/T: 1.493931
ln(p_sat/p_c): -3.574842
p_sat: 618230 Pa
p_sat, second equation: 618139 Pa
Simple activity p/p_sat: 0.1639
ln(p/p_sat): -1.8085
p_sat - p: 516905 Pa
R T: 3601.4 J/mol
Second virial coefficient B: -2.685e-04 m^3/mol
Liquid molar volume v_L: 1.985e-05 m^3/mol
Steam correction to ln a_w: 0.0385
Liquid correction to ln a_w: 0.0028
Sum of corrections: 0.0414
Corrected ln a_w: -1.7671
Corrected activity: 0.1708
Activity by integration: 0.1712
Corrected over simple, minus 1: 4.23 %
Integrated over corrected, minus 1: 0.24 %
Normal boiling point of water: 373.12 K
Saturated steam Z at normal boiling point: density 0.9846, virial 0.9850
Saturated steam Z at 160 C: density 0.9488, virial 0.9514
At 432.15 K: simple 0.1681, corrected 0.1751
At 434.15 K: simple 0.1598, corrected 0.1667
Relative change of corrected activity: -2.46 % per K
```
